\section*{Impedance of a bounded slab and bounce resonance}

\subsection*{Statement}

A uniform plasma fills $0<z<L$. The fields are $E_x=E(z)e^{i\omega t}$ and $H_y=H(z)e^{i\omega t}$ with $\omega>0$; physical fields are the real parts, so amplitudes are peak values. The slab is driven at one face, $H(0)=H_0$, and the other face has $H(L)=0$. The premises are as follows.
\begin{enumerate}
\item All quantities vary along $z$ only, and the displacement current is neglected.
\item Ions are immobile. The unperturbed electrons (charge $-e$, mass $m$) have a Maxwellian distribution $f_0$ of density $n$ and temperature $T$, in energy units, without static fields. Their thermal speed is $v_T=\sqrt{2T/m}$.
\item The response is linear, and collisions relax the perturbation at a constant rate $\nu>0$. The mean free path is defined as $\lambda=v_T/\nu$.
\item Electrons are reflected specularly at both faces.
\end{enumerate}

\textbf{Impedance.} With $k_p=p\pi/L$, the surface impedance $Z=E(0)/H_0$ is
\begin{equation}
Z=\frac{i\omega\mu_0}{L}\sum_{p=-\infty}^{\infty}\frac{1}{k_p^2+i\omega\mu_0\sigma(k_p)},
\label{Z}
\end{equation}
\begin{equation}
\sigma(k)=\frac{ne^2}{m}\int_{-\infty}^{\infty}\frac{g(v)\,dv}{\nu+i(\omega+kv)},\qquad
g(v)=\frac{e^{-v^2/v_T^2}}{\sqrt{\pi}\,v_T}.
\label{sigma}
\end{equation}

\textbf{Heating.} The mean power absorbed per unit area is $P=\tfrac12|H_0|^2\,\mathrm{Re}\,Z$, where
\begin{equation}
\mathrm{Re}\,Z=\frac{\omega^2\mu_0^2}{L}\sum_{p=-\infty}^{\infty}
\frac{\mathrm{Re}\,\sigma(k_p)}{|k_p^2+i\omega\mu_0\sigma(k_p)|^2}.
\label{R}
\end{equation}
As $\nu\to0$, the absorption in mode $p\neq0$ comes from electrons that satisfy
\begin{equation}
\omega=|p|\,\frac{\pi|v_z|}{L}.
\label{bounce}
\end{equation}

\textbf{Resonance.} Let $\nu\to0$ first and then $n\to0$. The limit of $\mathrm{Re}\,Z/n$ as a function of $\omega$ has a single maximum, at
\begin{equation}
\omega_*=\sqrt{x_*}\,\frac{\pi v_T}{L},\qquad
\sum_{p=1}^{\infty}\frac{1}{p^5}\left(1-\frac{x_*}{p^2}\right)e^{-x_*/p^2}=0,
\label{peak}
\end{equation}
where $1<x_*<2$ and $\sqrt{x_*}=$ 1.032.

\subsection*{Proof: electron response}

Write $a=\nu+i\omega$ and let $f_1$ be the perturbation of the distribution. The magnetic force does not enter at first order, because $\partial f_0/\partial\mathbf v$ is parallel to $\mathbf v$. With $\partial f_0/\partial v_x=-(mv_x/T)f_0$, the linearised kinetic equation is
\begin{equation}
a f_1+v_z\frac{\partial f_1}{\partial z}=-\frac{e v_x f_0}{T}\,E(z).
\label{kin}
\end{equation}
Specular reflection requires $f_1(v_x,v_y,v_z)=f_1(v_x,v_y,-v_z)$ at $z=0$ and at $z=L$.

Expand the field in cosines on $0\le z\le L$:
\begin{equation}
E(z)=\sum_{p=-\infty}^{\infty}E_p\cos k_pz,\qquad
E_p=\frac1L\int_0^L E(z)\cos(k_pz)\,dz .
\label{cos}
\end{equation}
Since $E$ is twice differentiable on the closed interval, two integrations by parts show that $E_p$ falls as $p^{-2}$. The series therefore converges absolutely, also at $z=0$. For each mode define
\begin{equation}
\varphi_p=\frac{a\cos k_pz+k_pv_z\sin k_pz}{a^2+k_p^2v_z^2}.
\label{phi}
\end{equation}
Substitution gives
\begin{equation}
a\varphi_p+v_z\frac{\partial\varphi_p}{\partial z}
=\frac{(a^2+k_p^2v_z^2)\cos k_pz}{a^2+k_p^2v_z^2}=\cos k_pz .
\end{equation}
The part of $\varphi_p$ that is odd in $v_z$ contains $\sin k_pz$, which vanishes at both faces, so the reflection condition holds. Hence $f_1=-(ev_xf_0/T)\sum_pE_p\varphi_p$.

This solution is unique. For a speed $v=|v_z|>0$, a solution of the homogeneous equation has the form $Ce^{-az/v}$ for electrons moving towards $+z$ and $De^{az/v}$ for those moving towards $-z$. Reflection at $z=0$ gives $C=D$, and reflection at $z=L$ gives $C(e^{-aL/v}-e^{aL/v})=0$. Because $\mathrm{Re}\,a=\nu>0$, the bracket is nonzero and $C=0$.

The current density is $J=-e\int v_xf_1\,d^3v$. The sine part of \eqref{phi} is odd in $v_z$ and integrates to zero. Integration of $v_x^2f_0$ over $v_x$ and $v_y$ gives $(T/m)\,n\,g(v_z)$. Therefore $J=\sum_p\sigma(k_p)E_p\cos k_pz$ with
\begin{equation}
\sigma(k)=\frac{ne^2}{m}\int_{-\infty}^{\infty}\frac{a\,g(v)}{a^2+k^2v^2}\,dv .
\end{equation}
The fraction $a/(a^2+k^2v^2)$ is the part of $1/(a+ikv)$ that is even in $v$. As $g$ is even, this is \eqref{sigma}.

\subsection*{Proof: field and impedance}

Faraday's and Amp\`ere's laws read
\begin{equation}
E'=-i\omega\mu_0H,\qquad -H'=J,\qquad\text{so}\qquad E''=i\omega\mu_0J .
\label{max}
\end{equation}
The boundary values are $E'(0)=-i\omega\mu_0H_0$ and $E'(L)=0$. Multiply the last equation of \eqref{max} by $\cos k_pz$ and integrate over the slab. Two integrations by parts, with $\sin k_pz=0$ at both faces, give
\begin{equation}
\int_0^LE''\cos(k_pz)\,dz=-E'(0)-k_p^2LE_p=i\omega\mu_0H_0-k_p^2LE_p .
\end{equation}
The right-hand side of the field equation integrates to $i\omega\mu_0L\sigma(k_p)E_p$. Consequently
\begin{equation}
E_p=\frac{i\omega\mu_0H_0}{L}\,\frac{1}{k_p^2+i\omega\mu_0\sigma(k_p)} .
\label{Ep}
\end{equation}
The denominator cannot vanish, since its imaginary part is $\omega\mu_0\,\mathrm{Re}\,\sigma(k_p)$ and
\begin{equation}
\mathrm{Re}\,\sigma(k)=\frac{ne^2}{m}\int_{-\infty}^{\infty}\frac{\nu\,g(v)\,dv}{\nu^2+(\omega+kv)^2}>0 .
\label{lor}
\end{equation}
Setting $z=0$ in \eqref{cos} and dividing by $H_0$ gives \eqref{Z}.

\textbf{Local limit.} If $\sigma(k)$ is replaced by $\sigma(0)=ne^2/[m(\nu+i\omega)]$, then \eqref{max} becomes $E''=\kappa^2E$ with $\kappa^2=i\omega\mu_0\sigma(0)$. The boundary values select $E=i\omega\mu_0H_0\cosh[\kappa(L-z)]/(\kappa\sinh\kappa L)$, so that
\begin{equation}
Z_{\rm loc}=\frac{i\omega\mu_0}{\kappa}\coth\kappa L .
\label{loc}
\end{equation}

\subsection*{Proof: absorbed power}

The mean energy flux entering at $z=0$ is $\tfrac12\mathrm{Re}[E(0)H_0^*]=\tfrac12|H_0|^2\,\mathrm{Re}\,Z$. No flux leaves at $z=L$, where $H=0$. For a real $k$ and a complex $\sigma$,
\begin{equation}
\mathrm{Re}\,\frac{i\omega\mu_0}{k^2+i\omega\mu_0\sigma}
=\frac{\omega^2\mu_0^2\,\mathrm{Re}\,\sigma}{|k^2+i\omega\mu_0\sigma|^2},
\end{equation}
which turns \eqref{Z} into \eqref{R}. By \eqref{Ep}, the term of order $p$ in $P$ equals $\tfrac12L\,\mathrm{Re}\,\sigma(k_p)|E_p|^2$, the power deposited in that mode.

The term $p=0$ has $k_0=0$ and contributes
\begin{equation}
R_0=\mathrm{Re}\,\frac{1}{L\sigma(0)}=\frac{m\nu}{ne^2L},
\label{R0}
\end{equation}
which is independent of frequency and vanishes with $\nu$.

\subsection*{Proof: bounce resonance}

For $k>0$ insert $1/(a+ikv)=\int_0^\infty e^{-(a+ikv)t}dt$ in \eqref{sigma} and integrate over $v$ first:
\begin{equation}
\sigma(k)=\frac{ne^2}{m}\int_0^\infty e^{-at-k^2v_T^2t^2/4}\,dt
=\frac{\sqrt\pi\,ne^2}{mkv_T}\,W\!\left(\frac{\nu+i\omega}{kv_T}\right),
\label{W}
\end{equation}
where $W(s)=e^{s^2}\mathrm{erfc}(s)$. Because $|e^{-at}|\le1$, the same integral yields the bound
\begin{equation}
|\sigma(k)|\le\frac{\sqrt\pi\,ne^2}{mkv_T}.
\label{bound}
\end{equation}

As $\nu\to0$, the argument of $W$ becomes $iy$ with $y=\omega/(kv_T)$. Since $\mathrm{Re}\,\mathrm{erfc}(iy)=1$ for real $y$,
\begin{equation}
\mathrm{Re}\,\sigma(k)\to\frac{\sqrt\pi\,ne^2}{mkv_T}\,e^{-\omega^2/(k^2v_T^2)} .
\label{coll}
\end{equation}
In this limit the Lorentzian in \eqref{lor} is concentrated at $v=-\omega/k$. The modes $p$ and $-p$ thus select $|v_z|=\omega L/(|p|\pi)$, which is \eqref{bounce}. An electron returns to a face after the time $2L/|v_z|$, so its angular bounce frequency is $\pi|v_z|/L$, and \eqref{bounce} sets $\omega$ equal to a harmonic of it.

At finite $\nu$ the half-width of the Lorentzian in velocity is $\nu/k_p=v_TL/(p\pi\lambda)$ for $p\ge1$. When $\lambda>L$, it is smaller than $v_T/(p\pi)$, so the resonant group is narrower than the thermal distribution.

\textbf{Weak screening.} Define
\begin{equation}
u=\frac{\omega L}{\pi v_T},\qquad
\eta_0=\frac{\sqrt\pi\,\mu_0ne^2}{mk_1^2},\qquad
\eta=\eta_0u .
\label{eta}
\end{equation}
The bound \eqref{bound} gives $\omega\mu_0|\sigma(k_p)|/k_p^2\le\eta/p^3\le\eta$ for $p\ge1$. Take $\eta<1$. The terms of \eqref{R} with $p\ne0$ are then bounded by a constant times $|p|^{-5}$, uniformly in $\nu$, so the limit $\nu\to0$ may be taken term by term. Replacing each denominator by $k_p^4$ changes the sum by a factor between $(1+\eta)^{-2}$ and $(1-\eta)^{-2}$. Both tend to 1 as $n\to0$ at fixed $\omega$. With \eqref{coll} and $x=u^2$ the leading resistance is
\begin{equation}
\frac{2\sqrt\pi\,\mu_0^2ne^2v_TL^2}{\pi^3m}\,F(x),\qquad
F(x)=\sum_{p=1}^\infty\frac{x}{p^5}\,e^{-x/p^2}.
\label{F}
\end{equation}
The term of order $p$ peaks at $x=p^2$, that is, at $\omega=k_pv_T$. The position of the maximum of the whole sum follows in three steps.
\begin{enumerate}
\item The derivative is $F'(x)=\sum_pp^{-5}(1-x/p^2)e^{-x/p^2}$. For $0<x\le1$ no term is negative and those with $p\ge2$ are positive, so $F$ increases.
\item For $x\ge2$ the first term is at most $2e^{-2}$. Since $ye^{-y}\le e^{-1}$, the others add up to at most $(\zeta(3)-1)e^{-1}$. Then
\begin{equation}
F(x)\le2e^{-2}+(\zeta(3)-1)e^{-1}<e^{-1}<F(1).
\end{equation}
The maximum therefore lies in $1<x<2$.
\item For $0<x<2$ the second derivative $F''(x)=\sum_pp^{-7}(x/p^2-2)e^{-x/p^2}$ is negative, so $F'$ has one zero there.
\end{enumerate}
This zero is $x_*$ in \eqref{peak}, and $\omega=\sqrt{x}\,\pi v_T/L$ completes the proof.

\textbf{Enhancement.} In the local formula \eqref{loc}, $\nu\to0$ makes $\kappa^2=\mu_0ne^2/m$ real and positive, so $\mathrm{Re}\,Z_{\rm loc}\to0$. The resistance \eqref{R} stays positive by \eqref{coll}. Its ratio to the local value thus grows without limit as $\nu\to0$ at fixed $\omega$, $n$, $T$ and $L$.

\subsection*{Numerical illustration: CF$_4$ slab}

A model discharge in CF$_4$ has $L=$ 7 cm, gas pressure $p_g=$ 0.1 Pa and gas temperature $T_g=$ 300 K. The assumed model parameters are a momentum-transfer cross section $\sigma_m=$ 10 \AA$^2$, an electron temperature $T=$ 3 eV and an electron density $n=$ 2 × 10¹⁰ cm$^{-3}$. The ideal-gas law gives
\begin{equation}
\lambda=\frac{k_BT_g}{p_g\sigma_m},\qquad \nu=\frac{v_T}{\lambda}.
\end{equation}
The values are $\lambda=$ 41.4 cm, which exceeds $L$, $v_T=$ 1030 km/s and $\nu=$ 2.48 × 10⁶ s$^{-1}$.

With $q=L/(\pi\lambda)$, equations \eqref{Z}, \eqref{R0}, \eqref{W} and \eqref{eta} combine to
\begin{equation}
\mathrm{Re}\,Z=R_0+\frac{2\mu_0v_T}{\pi}\,u\sum_{p=1}^{\infty}\frac1{p^2}\,
\mathrm{Re}\,\frac{i}{1+i\eta_0u\,W\!\left(\frac{q+iu}{p}\right)/p^3} .
\label{num}
\end{equation}
Here $\eta_0=$ 0.623 and $R_0=$ 0.0629 $\Omega$. The sum is taken to $p=$ 30. The scan, with $f=\omega/(2\pi)$ and $u=2fL/v_T$, gives:

\begin{center}
\begin{tabular}{ccc}
$f$ (MHz) & $u$ & $\mathrm{Re}\,Z$ ($\Omega$)\\
\hline
2 & 0.273 & 0.0942\\
5 & 0.681 & 0.163\\
10 & 1.36 & 0.163\\
20 & 2.73 & 0.101\\
40 & 5.45 & 0.0813
\end{tabular}
\end{center}

Between the second and third frequencies, \eqref{num} has a maximum of 0.178 $\Omega$ at $f=$ 7.20 MHz, where $u=$ 0.981. This exceeds every entry of the table. The limiting formula \eqref{peak} places the maximum at 7.57 MHz; the difference comes from the finite $n$ and $\nu$ of the model. At the computed maximum the local formula \eqref{loc} gives 0.0725 $\Omega$, so the model's bounce resonance raises the resistance, and at fixed $H_0$ the absorbed power, by a factor of 2.45.